# Brown–Ravenhall Hydrogenic States in Momentum Space near Critical Charge

An electron bound to a heavy nucleus obeys the Dirac equation, whose spectrum also contains a continuum of negative energies. With two electrons this becomes a difficulty: one can fall to negative energy while the other takes up the energy released. A remedy is to confine each electron to the positive-energy states of the free Dirac equation. How strongly can a point nucleus then attract an electron before the energy loses its lower bound, and how well can a numerical method follow the ground state up to that charge?

## The projected equation

We use $\hbar=m=c=1$. Energies are in $mc^2$ and include the rest energy; momenta are in $mc$. The nucleus is fixed and pointlike, and $\gamma=Z\alpha$. There are no radiative corrections, and with one electron no Breit interaction. The operator is

$$\mathcal B=\Lambda_+\left(\boldsymbol\alpha\cdot\mathbf p+\beta-\frac{\gamma}{r}\right)\Lambda_+ ,$$

where $\Lambda_+$ projects on free positive-energy states. With $E=\sqrt{1+p^2}$, these have the spinors

$$w=\begin{pmatrix}A\chi\\ B\,\boldsymbol\sigma\cdot\hat{\mathbf p}\,\chi\end{pmatrix},\qquad A^2=\frac{E+1}{2E},\quad B^2=\frac{E-1}{2E},$$

because the free equation fixes $B/A=p/(E+1)$ and normalization requires $A^2+B^2=1$.

For the $s_{1/2}$ channel $\chi$ is a constant spinor multiplied by a radial function $\phi(p)$. In momentum space $-\gamma/r$ has the kernel $-\gamma/(2\pi^2|\mathbf p-\mathbf p'|^2)$. The spinor overlap contains $(\boldsymbol\sigma\cdot\hat{\mathbf p})(\boldsymbol\sigma\cdot\hat{\mathbf p}')=x+i\boldsymbol\sigma\cdot(\hat{\mathbf p}\times\hat{\mathbf p}')$, with $x=\hat{\mathbf p}\cdot\hat{\mathbf p}'$. The cross product vanishes on integrating over azimuth. Put

$$|\mathbf p-\mathbf p'|^2=2pp'(z-x),\quad z=\frac{p^2+p'^2}{2pp'},\quad Q_l(z)=\frac12\int_{-1}^1\frac{P_l(x)}{z-x}dx .$$

Then

$$\int d\Omega'\,\frac{AA'+BB'x}{|\mathbf p-\mathbf p'|^2}=\frac{2\pi}{pp'}\left(AA'Q_0+BB'Q_1\right).$$

Multiplying by $-\gamma/(2\pi^2)$ and by $p'^2\phi(p')dp'$, and setting $a=p\phi$, we obtain

$$E\,a(p)-\frac{\gamma}{\pi}\int_0^\infty\left[AA'Q_0(z)+BB'Q_1(z)\right]a(p')\,dp'=\varepsilon\,a(p),\qquad \int_0^\infty a^2dp=1 .$$

For $p_{1/2}$, replacing $\chi$ by $\boldsymbol\sigma\cdot\hat{\mathbf p}\,\chi$ interchanges $Q_0$ and $Q_1$.

Let $u=\ln p$. Then $z=\cosh(u-u')$, and with $v=u-u'$

$$Q_0=\ln\coth\frac{|v|}{2},\qquad Q_1=\cosh v\,Q_0-1 .$$

Both depend on the ratio of momenta alone, and both diverge as $-\ln|v|$ at $v=0$. The singularity is integrable, but a grid cannot sample its value there.

## Two momenta by hand

At $p\gg1$ we have $E\simeq p$ and $A^2\simeq B^2\simeq1/2$. With $f=pa$, the energy form becomes

$$\int f^2du-\frac{\gamma}{2\pi}\iint f(u)\,[Q_0+Q_1](u-u')\,f(u')\,du\,du' .$$

To handle the infinite diagonal, subtract and restore the value at the singular point:

$$\int Q(u-u')f(u')du'=\int Q(u-u')[f(u')-f(u)]du'+f(u)\int Q(v)\,dv .$$

This is the Landé subtraction. The bracket vanishes at $u'=u$ and removes the divergence, while the last integral is known analytically. Below we find $\pi^2/2$ for $Q_0$ and $2$ for $Q_1$, so their sum is $I=\pi^2/2+2$.

On a grid of step $h$, let $w_k=h[Q_0(kh)+Q_1(kh)]$ for $k\ge1$. Collecting the coefficients of $f(u)$ gives the diagonal weight

$$w_0=I-2\sum_{k\ge1}w_k .$$

Take two momenta in the ratio 3, so $h=\ln3$. Then $\coth(h/2)=(3+1)/(3-1)=2$ and $\cosh h=5/3$, hence

$$Q_0=\ln2,\qquad Q_1=\tfrac53\ln2-1,\qquad w_1=\ln3\left(\tfrac83\ln2-1\right).$$

The energy form is now the matrix

$$\begin{pmatrix}1-\frac{\gamma}{2\pi}w_0&-\frac{\gamma}{2\pi}w_1\\-\frac{\gamma}{2\pi}w_1&1-\frac{\gamma}{2\pi}w_0\end{pmatrix}.$$

Its eigenvectors are $(1,\pm1)$, and its lower eigenvalue is

$$1-\frac{\gamma}{2\pi}(w_0+w_1)=1-\frac{\gamma}{2\pi}\Big(I-w_1-2\sum_{k\ge2}w_k\Big).$$

On an unlimited grid a constant $f$ would instead feel the full sum $I$, and the form would reach zero at $\gamma=2\pi/I$. The two-point model has lost the attraction from momenta outside it and stays positive to a larger $\gamma$. A cutoff therefore conceals the approach to the critical charge, so the accuracy near that charge depends on the cutoff as well as on $h$.

## The transforms and the critical charge

Define $M_l(s)=\int e^{sv}Q_l(\cosh v)\,dv$ for $|s|<1$. Expanding the logarithm,

$$Q_0=2\sum_{n\ge0}\frac{e^{-(2n+1)|v|}}{2n+1},\qquad \int e^{sv-m|v|}dv=\frac{2m}{m^2-s^2},$$

so that, by the partial-fraction series of the tangent,

$$M_0(s)=4\sum_{n\ge0}\frac{1}{(2n+1)^2-s^2}=\frac{\pi}{s}\tan\frac{\pi s}{2}.$$

Inserting the series in $\cosh v\,Q_0-1$ gives $Q_1=\sum_m\frac{2m}{m^2-1}e^{-m|v|}$ over $m=2,4,\dots$. Therefore

$$M_1(s)=\sum_m\frac{4m^2}{(m^2-1)(m^2-s^2)}=\frac{4}{1-s^2}\sum_m\left[\frac1{m^2-1}-\frac{s^2}{m^2-s^2}\right].$$

The cotangent series gives $\sum_m(m^2-s^2)^{-1}=\frac1{2s^2}-\frac{\pi}{4s}\cot\frac{\pi s}2$, which equals $1/2$ at $s=1$. The constants cancel, leaving

$$M_1(s)=\frac{\pi s}{1-s^2}\cot\frac{\pi s}{2}.$$

The limits $s\to0$ are $\pi^2/2$ and 2.

A Fourier component $e^{iku}$ of $f$ multiplies the massless form by $1-\frac{\gamma}{2\pi}[M_0(ik)+M_1(ik)]$. Since both $Q_l$ are positive, this factor is smallest at $k=0$. It is nonnegative for all $k$ when

$$\gamma\le\gamma_c=\frac{2\pi}{\pi^2/2+2}=\frac{2}{\pi/2+2/\pi}=0.906037,$$

or $Z\le124.16$.

The mass does not alter this limit. From the definitions of $A$ and $B$,

$$\left|A-\tfrac1{\sqrt2}\right|\le\frac1{2\sqrt2E},\qquad \left|B-\tfrac1{\sqrt2}\right|\le\frac1{\sqrt2E}.$$

Hence $|AA'-\frac12|$ and $|BB'-\frac12|$ are both at most $\frac12(1/E+1/E')$. For a symmetric kernel $D(p,p')$, the Schur test bounds the norm by the largest value of $\int|D|\,(p/p')^{1/2}dp'$. As $E\ge p$, each of the terms $1/E$ and $1/E'$ contributes at most $M_0(\frac12)+M_1(\frac12)=2\pi+2\pi/3$. The mass correction to the potential thus has norm at most

$$\frac{\gamma}{2\pi}\cdot2\left(2\pi+\frac{2\pi}{3}\right)=\frac{8\gamma}{3}.$$

The kinetic energy satisfies $E\ge p$, so $\mathcal B\ge-8\gamma/3$ for $\gamma\le\gamma_c$ in the $s_{1/2}$ channel. The $p_{1/2}$ channel has the same massless form and the same bound. In a channel of higher $j$ the upper and lower components carry the orbital numbers $j-\frac12$ and $j+\frac12$ in one order or the other. The expansion $1/(z-x)=\sum_l(2l+1)Q_l(z)P_l(x)$ then puts $Q_{j-1/2}$ and $Q_{j+1/2}$ in place of $Q_0$ and $Q_1$. In the representation $Q_l(\cosh v)=\int_0^\infty(\cosh v+\sinh|v|\cosh t)^{-l-1}dt$ the base exceeds 1, so $0<Q_{l+1}<Q_l$. Hence $Q_{j-1/2}\le Q_0$ and $Q_{j+1/2}\le Q_1$ pointwise. Replacing $f$ by $|f|$, the massless estimate and the Schur bound both carry over, and the inequality holds in every channel. This is a bound, not an estimate of the energy.

For $\gamma>\gamma_c$, choose $f$ with wave numbers close to zero, making the massless form negative. Shifting $f$ upward by $\tau$ in $u$ leaves that form unchanged, but reduces the norm $\int a^2dp=\int f^2e^{-u}du$ by $e^{-\tau}$. The energy per unit norm goes to $-\infty$ as $e^\tau$, and the bounded mass corrections cannot stop it.

## The general algorithm

Near $\gamma_c$ the grid must reach enormous momenta, and a matrix with entries of size $p$ would lose the bound state in rounding error. Let $c=\sqrt{pE}\,a$. Then $\int Ea^2dp=\int c^2du$, and the equation becomes

$$Mc=\varepsilon E^{-1}c,\qquad \int\frac{c^2}{E}du=1,$$

$$(Mc)(u)=c-\frac{\gamma}{\pi}\int\left[g_Ag_A'Q_0+g_Bg_B'Q_1\right]c(u')du',\qquad (g_A,g_B)=\sqrt{p/E}\,(A,B).$$

All factors are now bounded. The steps are:

1. Choose $u_i$ with step $h$ between low and high cutoffs.
2. For each $l$, set $w_k^{(l)}=hQ_l(\cosh kh)$ for $k\ge1$ and $w_0^{(l)}=M_l(0)-2\sum_{k\ge1}w_k^{(l)}$. The sum extends beyond the box until its terms are negligible.
3. Form $M_{ij}=\delta_{ij}-\frac{\gamma}{\pi}\left[g_{A,i}\,g_{A,j}\,w^{(0)}_{|i-j|}+g_{B,i}\,g_{B,j}\,w^{(1)}_{|i-j|}\right]$. For $p_{1/2}$, exchange the two weight sets.
4. Solve $E^{-1}c=\mu Mc$. The largest $\mu=1/\varepsilon$ gives the ground state.

Step 4 needs $M$ to be positive definite, which the numerical factorization checks. For $\gamma>\gamma_c$ and a large cutoff it fails, and the ordinary matrix of $\mathcal B$ must be diagonalized instead.

**The error of the subtraction.** Apply the rule at $u=0$ to $F=e^{iku}$. The function $Q(v)(e^{ikv}-1)$ is zero at $v=0$, so Poisson summation applies. With $q_n=2\pi n/h$, sum minus integral is

$$\sum_{n\ne0}\left[M(i(q_n+k))-M(iq_n)\right].$$

For large $|q|$, $M_0(iq)=\pi\tanh(\pi q/2)/q$ and $M_1(iq)=\pi q\coth(\pi q/2)/(1+q^2)$ both approach $\pi/|q|$. Pairing $n$ with $-n$,

$$\pi\left[\frac1{q_n+k}+\frac1{q_n-k}-\frac2{q_n}\right]\simeq\frac{2\pi k^2}{q_n^3},$$

and summing over $n\ge1$ gives $k^2h^3\zeta(3)/(4\pi^2)$. Because $F''=-k^2F$, the leading error is

$$-\eta h^3F'',\qquad \eta=\frac{\zeta(3)}{4\pi^2}=0.030448 .$$

To first order it shifts the energy by its expectation value. With $G_A=g_Ac$ and $G_B=g_Bc$, one integration by parts gives

$$\delta\varepsilon=\frac{\gamma}{\pi}\eta h^3\int(G_AG_A''+G_BG_B'')du=-\frac{\gamma}{\pi}\eta h^3\int(G_A'^2+G_B'^2)du .$$

The error can be cancelled by adding $\eta h^3F''\simeq\eta h(F_1-2F_0+F_{-1})$. This replaces $w_0$ by $w_0-2\eta h$ and $w_1$ by $w_1+\eta h$, for both $l$. The next terms in the expansion are of order $h^5$. This analysis concerns the singular diagonal alone and applies when $c$ is negligible at the ends of the grid. The last grid point carries a full weight $h$, so a grid ending at $u=L$ acts like a sharp cutoff near $L+h/2$. Any quantity that depends on the cutoff therefore changes at first order in $h$.

At $Z=80$ and $h=0.1$ the predicted shift is $-2.117\times10^{-6}$, and the observed one is $-2.122\times10^{-6}$. The correction reduces the error to $-4.7\times10^{-9}$. The observed orders between $h=0.2$ and $h=0.1$ are 3.00 and 5.04. These errors are relative to a corrected calculation at $h=0.05$.

## What the momentum cutoff does

Far above $p=1$, insert $c\propto e^{-su}$, or $a\propto p^{-1-s}$, in the massless equation. The exponent satisfies

$$1=\frac{\gamma}{2\pi}\left[M_0(s)+M_1(s)\right],\qquad 0<s<1 .$$

The bracket is even and increases with $s$, so $-s$ is also a solution, and both roots reach zero at $\gamma_c$. The infinite-range state has the decaying solution alone. A cutoff at $L=\ln p_{\max}$ mixes in the growing one.

For small $s$ the mixture away from the edge is $c=\sigma\sinh[s(L+\delta_e-u)]/s$, where $\delta_e$ belongs to the edge and does not depend on $L$, because the massless equation is invariant under shifts of $u$. At $s=0$ it is the straight line $c=\sigma(L+\delta_e-u)$.

To obtain the energy, take solutions $c_1,c_2$ for cutoffs $L_1,L_2$ and a point $u_*$ far from both ends. Multiply each equation by the other solution, subtract, and integrate over $u<u_*$. With $K=\frac{\gamma}{2\pi}(Q_0+Q_1)$ near $u_*$, the parts of the double integral with both points below $u_*$ cancel by symmetry, leaving

$$(\varepsilon_1-\varepsilon_2)\int_{u<u_*}\frac{c_1c_2}{E}du=-\iint_{u<u_*<u'}K(u'-u)\left[c_2(u)c_1(u')-c_1(u)c_2(u')\right]du\,du' .$$

For straight lines the bracket is $(u'-u)(c_2c_1'-c_1c_2')=-(u'-u)\sigma_1\sigma_2(L_2-L_1)$. At separation $v=u'-u$ there is a length $v$ of allowed positions, so the remaining factor is

$$\kappa=\int_0^\infty v^2K(v)\,dv .$$

This is also the coefficient of $k^2$ in the massless factor $1-\frac{\gamma}{2\pi}[M_0(ik)+M_1(ik)]$. Expanding the transforms at $\gamma_c$,

$$M_0\simeq\frac{\pi^2}{2}+\frac{\pi^4}{24}s^2,\qquad M_1\simeq2+\left(2-\frac{\pi^2}{6}\right)s^2,$$

and setting $s=ik$ gives

$$\kappa=\frac{\gamma_c}{2}\left(\frac{\pi^3}{24}+\frac2\pi-\frac\pi6\right)=0.636468 .$$

Letting $L_2\to L_1$, where the normalization integral tends to 1,

$$\frac{d\varepsilon}{dL}=-\kappa\sigma^2 .$$

For small nonzero $s$ the same result holds to leading order.

The part of the state near $p\sim1$ fixes its amplitude $N$ there. Extrapolating the outer solution inward gives $N=\sigma\sinh[s(L+\delta)]/s$, where $\delta$ combines the edge constant with an inner one. Substituting $\sigma$ and integrating over $L$,

$$\varepsilon\simeq\varepsilon_c+Cs\coth[s(L+\delta)],\qquad C=\kappa N^2 .$$

Here $\varepsilon_c$ is the critical energy without a cutoff. The explicit change of $\gamma$ is of order $s^2$ and is neglected, as is the dependence of $N$ on energy. Three limits follow:

- At $\gamma_c$, $\varepsilon\simeq\varepsilon_c+C/(L+\delta)$: convergence is logarithmic in $p_{\max}$.
- Without a cutoff, $\varepsilon\simeq\varepsilon_c+Cs$.
- At finite cutoff, the error is $2Cs/(e^{2s(L+\delta)}-1)$.

The last becomes $p_{\max}^{-2s}$ once $sL\gg1$. This power persists at larger $s$, where the coefficient changes but $\sigma^2$ still falls as $e^{-2sL}$. At $\gamma=0.99\gamma_c$ the root is $s=0.125061$, while energies at three cutoffs give 0.125062.

## From moderate charge to the critical one

The following ground-state energies use $h=0.2$ and cutoffs long enough for the digits shown. The last column is the error left by ending this grid at $\ln p_{\max}=10$, relative to the long-cutoff value. It includes the $h/2$ displacement of the edge: as $h\to0$ it grows by about a fifth at $Z=50$ and by under 2% at $Z=124$.

| $Z$ | $s$ | $\varepsilon$ | Dirac | error |
|---|---|---|---|---|
| 50 | 0.844 | 0.93017 | 0.93106 | $2.3\times10^{-10}$ |
| 80 | 0.689 | 0.80369 | 0.81191 | $7.1\times10^{-8}$ |
| 110 | 0.412 | 0.54129 | 0.59637 | $9.1\times10^{-5}$ |
| 120 | 0.228 | 0.35248 | 0.48289 | $3.9\times10^{-3}$ |
| 124 | 0.045 | 0.15673 | 0.42568 | $6.4\times10^{-2}$ |

The projected energy lies below the Dirac energy $\sqrt{1-\gamma^2}$ in each case. In second order, the omitted coupling to negative-energy states would push the level up, since those states lie below it. Near $\gamma_c$ the difference is too large to be treated as a small correction. At $Z=80$ projection also splits the Dirac-degenerate pair at 0.951816: $2s$ lies at 0.950754 and $2p_{1/2}$ at 0.951431. This splitting comes from the projection, not from radiative effects.

An independent calculation at $Z=50$, with the same projected Hamiltonian in a coordinate-space Gaussian basis, gives 0.93017098, against 0.93017093 on the momentum grid.

Now set $\gamma=\gamma_c$. With $h=0.2$ and $L=40,80,120$ the energies are 0.1347067, 0.1209715 and 0.1163684. Their later digits depend on $h$ through the position of the edge. In the fit below this dependence enters $\delta$, which falls from about 0.33 to 0.27 when $h$ is halved, while $C$ and $\varepsilon_c$ are unchanged to the digits shown. The law $\varepsilon=\varepsilon_c+C/(L+\delta)$ makes the ratio of successive differences

$$\frac{0.0137352}{0.0046031}=2.9839=\frac{120+\delta}{40+\delta}=1+\frac{80}{40+\delta}.$$

Thus $40+\delta=80/1.9839=40.325$. The first difference then gives

$$C=\frac{0.0137352\times40.325\times80.325}{40}=1.1122,$$

$$\varepsilon_c=0.1347067-\frac{1.1122}{40.325}=0.1071 .$$

Three finite cutoffs fix these constants only up to terms of higher order in $1/(L+\delta)$: the limiting $C$ is 1.111, about 0.1% smaller, the limiting $\delta$ at $h=0.2$ is about 0.23 rather than 0.325, and $\varepsilon_c$ keeps the digits shown. The fit predicts 0.1140621 at $L=160$, and direct solution gives 0.1140627. Even there, at $p_{\max}=e^{160}$, the unextrapolated energy is still about 0.007 too high. The extrapolated binding energy is $1-\varepsilon_c=0.893\,mc^2$, or about 456 keV. It is finite at the critical charge: the lower bound is lost above $\gamma_c$, not by a divergence on approaching it.

The flux relation can be checked separately. At $L=80$ the slope of $c$ is $-0.016458$, and the unrounded slope gives $-\kappa\sigma^2=-1.72405\times10^{-4}$. Differencing the energies at $L=79$ and 81 gives $-1.7243\times10^{-4}$.

The same constants account for $Z=124$, where $s=0.04493$. Without a cutoff they give

$$\varepsilon\simeq0.1071+1.1122\times0.04493=0.1571,$$

against the computed 0.1567. For $L=20$, $2s(L+\delta)=1.826$, and the estimated cutoff error is $0.0999/(e^{1.826}-1)=0.0192$, against 0.0191. The energy is therefore sensitive to charge here: $s$ vanishes as the square root of $\gamma_c-\gamma$, and the term $Cs$ inherits that dependence.

Beyond the critical coupling a cutoff energy still exists but has no limit. At $1.2\gamma_c$ and $h=0.2$ it is $-2.1289\times10^6$ for $L=20$ and $-5.7869\times10^6$ for $L=21$. The state is now tied to the edge and moves with it: its weight $c^2/E$ peaks about 3.3 units of $u$ below $L$. Each value therefore carries the $h/2$ displacement and shrinks in magnitude by about 10% as $h\to0$; the ratio does not depend on $h$. Their ratio is 2.71828, the factor $e$ by which the cutoff momentum grew. The numerical check tests this collapse together with the kernels, transforms and convergence laws.

## Computed results

```
fine-structure constant = 0.007297353
electron rest energy = 510.9990 keV
critical coupling g_c = 0.906037; Z_c = 124.160
largest kernel deviation (projectors) = 5.3e-15
largest transform deviation = 1.7e-07
mass-correction norm = 0.5199 mc2, bound 2.4161
binding/(g^2/2) at g = 0.01: 1.0000258
endpoint coefficient zeta(3)/(4 pi^2) = 0.030448
Z=80 reference energy (h=0.05) = 0.803691613 mc2
h=0.4: Lande error -1.367e-04, corrected -4.923e-06 mc2
h=0.2: Lande error -1.699e-05, corrected -1.558e-07 mc2
h=0.1: Lande error -2.122e-06, corrected -4.737e-09 mc2
predicted Lande shift at h=0.1 = -2.117e-06 mc2
observed orders = 3.00 (Lande), 5.04 (corr.)
Z=50 momentum grid = 0.93017093 mc2
Z=50 Gaussian basis = 0.93017098 mc2
Z=50: g=0.364868, s=0.84437, reference ln p_max=25
  energy 0.930171, Dirac 0.931059 mc2
  cutoff error ln p=10: 2.28e-10, 20: 4.44e-16 mc2
Z=80: g=0.583788, s=0.68869, reference ln p_max=25
  energy 0.803691, Dirac 0.811906 mc2
  cutoff error ln p=10: 7.14e-08, 20: 7.37e-14 mc2
Z=110: g=0.802709, s=0.41238, reference ln p_max=25
  energy 0.541286, Dirac 0.596371 mc2
  cutoff error ln p=10: 9.10e-05, 20: 2.35e-08 mc2
Z=120: g=0.875682, s=0.22768, reference ln p_max=44
  energy 0.352481, Dirac 0.482888 mc2
  cutoff error ln p=10: 3.86e-03, 20: 4.06e-05 mc2
Z=124: g=0.904872, s=0.04493, reference ln p_max=223
  energy 0.156729, Dirac 0.425684 mc2
  cutoff error ln p=10: 6.40e-02, 20: 1.91e-02 mc2
Z=120 change from h=0.2 to 0.1 = 1.1e-07 mc2
Z=80 2s = 0.9507541, 2p1/2 = 0.9514310 mc2
Z=80 Dirac n=2, j=1/2 = 0.9518156 mc2
g=0.99 g_c: s root 0.125061, from cutoffs 0.125062
g=g_c, ln p_max=40: energy 0.1347067 mc2
g=g_c, ln p_max=80: energy 0.1209715 mc2
g=g_c, ln p_max=120: energy 0.1163684 mc2
g=g_c, ln p_max=160: energy 0.1140627 mc2
fit to first three: C=1.11225 mc2, delta=0.3252
forecast for ln p_max=160 = 0.1140621 mc2
critical energy, extrapolated = 0.10712 mc2
critical binding energy = 456.3 keV
kappa = 0.636468; slope dc/du = -0.016458 (mc2)^(1/2)
dE/dln p_max: energies -1.72431e-04, flux -1.72405e-04 mc2
g=1.2 g_c: lowest energy at ln p_max=20: -2.1289e+06 mc2
g=1.2 g_c: lowest energy at ln p_max=21: -5.7869e+06 mc2
growth factor = 2.718281; e = 2.718282
```
